# A falling island count does not prove ripening or migration: verification in Python

```python
# Result under test: immobile nuclei that only grow lower the number of
# connected objects. For random nuclei of density N and disc radius r, with
# eta = pi r^2 N:
#   coverage              = 1 - exp(-eta)
#   (objects - holes) / N = (1 - eta) exp(-eta)
#   objects / N lies between that value and (1 + exp(-4 eta)) / 2.
# Objects are connected unions of discs; holes are enclosed bare patches.
# Lengths in nm, times in s. Fields are periodic unless stated otherwise.
import numpy as np
from scipy.spatial import cKDTree, Delaunay
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

rng = np.random.default_rng(12345)
density = 0.01            # nuclei per nm^2
growth = 0.1              # radius increase per cycle, nm
cycle_time = 10.0         # s
number = 40000
box = np.sqrt(number / density)
nuclei = rng.random((number, 2)) * box


def wrap(points, length):
    wrapped = np.mod(points, length)
    wrapped[wrapped >= length] = 0.0
    return wrapped


def graph_labels(size, first, second):
    graph = coo_matrix((np.ones(len(first)), (first, second)),
                       shape=(size, size))
    return connected_components(graph, directed=False)


def find_objects(points, radius, length):
    """Number of objects, object label of each nucleus, touching pairs."""
    radii = np.broadcast_to(np.asarray(radius, float), (len(points),))
    tree = cKDTree(points, boxsize=length)
    pairs = tree.query_pairs(2 * radii.max(), output_type='ndarray')
    step = points[pairs[:, 0]] - points[pairs[:, 1]]
    step -= length * np.round(step / length)
    touching = np.hypot(step[:, 0], step[:, 1]) < radii[pairs].sum(axis=1)
    pairs = pairs[touching]
    count, labels = graph_labels(len(points), pairs[:, 0], pairs[:, 1])
    return count, labels, pairs


# Voronoi network of the pattern, padded with its periodic copies.
margin = 150.0
copies = np.vstack([nuclei + box * np.array([i, j])
                    for i in (-1, 0, 1) for j in (-1, 0, 1)])
near = np.all((copies > -margin) & (copies < box + margin), axis=1)
padded = copies[near]
mesh = Delaunay(padded)
corner = padded[mesh.simplices]
u = corner[:, 1] - corner[:, 0]
v = corner[:, 2] - corner[:, 0]
twice_cross = 2 * (u[:, 0] * v[:, 1] - u[:, 1] * v[:, 0])
uu, vv = (u**2).sum(axis=1), (v**2).sum(axis=1)
offset = np.column_stack([(v[:, 1] * uu - u[:, 1] * vv) / twice_cross,
                          (u[:, 0] * vv - v[:, 0] * uu) / twice_cross])
centre = corner[:, 0] + offset
clearance = np.hypot(offset[:, 0], offset[:, 1])
side_a, side_b, half_gap, has_neck = [], [], [], []
for k in range(3):
    neighbour = mesh.neighbors[:, k]
    here = np.where(neighbour > np.arange(len(neighbour)))[0]
    there = neighbour[here]
    p, q = corner[here, (k + 1) % 3], corner[here, (k + 2) % 3]
    middle = (p + q) / 2
    side_a.append(here)
    side_b.append(there)
    half_gap.append(np.hypot(*(p - q).T) / 2)
    has_neck.append(((centre[here] - middle)
                     * (centre[there] - middle)).sum(axis=1) < 0)
side_a, side_b = np.concatenate(side_a), np.concatenate(side_b)
half_gap, has_neck = np.concatenate(half_gap), np.concatenate(has_neck)


def count_holes(radius):
    """Bare regions enclosed by deposit, each counted by its lowest vertex."""
    bare = clearance > radius
    passage = bare[side_a] & bare[side_b] & ~(has_neck & (half_gap <= radius))
    _, labels = graph_labels(len(bare), side_a[passage], side_b[passage])
    index = np.where(bare)[0]
    index = index[np.argsort(centre[index, 1])]
    outside = np.bincount(labels[index]).argmax()
    region, first = np.unique(labels[index], return_index=True)
    lowest = centre[index[first]]
    inside = np.all((lowest >= 0) & (lowest < box), axis=1)
    return int(np.sum(inside & (region != outside)))


print(f"nucleus density: {density:.3f} nm^-2 = {density * 1e14:.1e} cm^-2")
print(f"radius growth: {growth:.2f} nm/cycle; cycle time: {cycle_time:.0f} s")
print(f"simulated nuclei: {number}; field side: {box:.0f} nm")
tree = cKDTree(nuclei, boxsize=box)
probe_distance = tree.query(rng.random((200000, 2)) * box)[0]
fraction = {0: 1.0}
previous = number
print("Fractions below are per nucleus; area ratio = mean object / one disc")
for cycles in (10, 20, 30, 40, 50):
    r = growth * cycles
    eta = np.pi * r**2 * density
    objects, labels, pairs = find_objects(nuclei, r, box)
    holes = count_holes(r)
    coverage = np.mean(probe_distance < r)
    euler = (1 - eta) * np.exp(-eta)
    upper = (1 + np.exp(-4 * eta)) / 2
    alone = np.mean(np.bincount(pairs.ravel(), minlength=number) == 0)
    assert abs(coverage - (1 - np.exp(-eta))) < 0.01
    assert abs(alone - np.exp(-4 * eta)) < 0.015
    assert abs((objects - holes) / number - euler) < 0.015
    # sampling scatter of the simulated count is allowed for in the bounds
    assert euler - 0.015 < objects / number < upper + 0.01
    assert objects < previous
    previous = objects
    fraction[cycles] = objects / number
    ratio = (1 - np.exp(-eta)) * number / objects / eta
    print(f"cycles {cycles}: r {r:.1f} nm, eta {eta:.4f}, "
          f"coverage formula {1 - np.exp(-eta):.4f}, counted {coverage:.4f}")
    print(f"   objects {objects / number:.4f}, holes {holes / number:.4f}, "
          f"difference {(objects - holes) / number:.4f}, formula {euler:.4f}")
    print(f"   upper bound {upper:.4f}, area ratio {ratio:.2f}, "
          f"object density {objects / number * density * 1e14:.2e} cm^-2")

# Events met by a line swept upward over the pattern at 40 cycles.
r = growth * 40
eta = np.pi * r**2 * density
bottoms = wrap(nuclei - np.array([0.0, r]), box)
free_bottoms = np.mean(tree.query(bottoms)[0] > r - 1e-7)
_, _, pairs = find_objects(nuclei, r, box)
start = nuclei[pairs[:, 0]]
link = nuclei[pairs[:, 1]] - start
link -= box * np.round(link / box)
length = np.hypot(link[:, 0], link[:, 1])
normal = np.column_stack([-link[:, 1], link[:, 0]]) / length[:, None]
rise = np.sqrt(r**2 - length**2 / 4)[:, None]
crossings, free_crossings, closures = 0, 0, 0
for sign in (1, -1):
    out1 = link / 2 + sign * rise * normal
    out2 = out1 - link
    free = tree.query(wrap(start + out1, box))[0] > r - 1e-7
    det = out1[:, 0] * out2[:, 1] - out1[:, 1] * out2[:, 0]
    closes = (out2[:, 0] / det > 0) & (-out1[:, 0] / det > 0)
    crossings += len(free)
    free_crossings += free.sum()
    closures += np.sum(free & closes)
assert abs(free_bottoms - np.exp(-eta)) < 0.015
assert abs(crossings / number - 4 * eta) < 0.06
assert abs(free_crossings / number - 4 * eta * np.exp(-eta)) < 0.05
assert abs(closures / number - eta * np.exp(-eta)) < 0.02
print("Sweep at 40 cycles, events per nucleus (counted, formula):")
print(f"   uncovered lowest points {free_bottoms:.4f}, {np.exp(-eta):.4f}")
print(f"   all circle crossings {crossings / number:.4f}, {4 * eta:.4f}")
print(f"   uncovered crossings {free_crossings / number:.4f}, "
      f"{4 * eta * np.exp(-eta):.4f}")
print(f"   gap closures {closures / number:.4f}, {eta * np.exp(-eta):.4f}")

# Ripening at fixed volume, dr/dt = 1/r_crit - 1/r, to the same count loss.
square = np.clip(rng.normal(2.0, 0.4, 4000), 0.3, None)**2
islands = len(square)
area_start, volume_start = square.sum(), (square**1.5).sum()
for _ in range(100000):
    if len(square) <= fraction[40] * islands:
        break
    radius = np.sqrt(square)
    square = square + 2 * 0.002 * (radius * radius.sum() / square.sum() - 1)
    square = square[square > 0]
assert len(square) <= fraction[40] * islands
volume_ratio = (square**1.5).sum() / volume_start
assert abs(volume_ratio - 1) < 0.01
assert square.sum() < 0.9 * area_start
cover = np.pi * density / islands
print("Ripening without deposition, radii 2.0 nm with spread 0.4 nm:")
print(f"   islands left {len(square) / islands:.4f}, "
      f"volume ratio {volume_ratio:.4f}")
print(f"   summed footprint per area {cover * area_start:.4f} -> "
      f"{cover * square.sum():.4f}")
merged_radius = (1.0**3 + 1.0**3)**(1 / 3)
print(f"two equal hemispheres merged and rounded: footprint ratio "
      f"{merged_radius**2 / 2:.4f}")

# Sizes of neglected effects.
print("Neglected effects, objects per nucleus at 20 and 40 cycles:")
print(f"   reference {fraction[20]:.4f}, {fraction[40]:.4f}")
blur = [find_objects(nuclei, growth * c + 0.5, box)[0] / number
        for c in (20, 40)]
print(f"   gaps below 1 nm unresolved {blur[0]:.4f}, {blur[1]:.4f}")

trial = rng.random((int(1.15 * number), 2)) * box
close = cKDTree(trial, boxsize=box).query_pairs(2.0, output_type='ndarray')
close = np.sort(close, axis=1)
accepted = np.ones(len(trial), bool)
for earlier, later in close[np.argsort(close[:, 1])]:
    if accepted[earlier]:
        accepted[later] = False
spaced = trial[accepted][:number]
assert len(spaced) == number
apart = [find_objects(spaced, growth * c, box)[0] / number for c in (20, 40)]
print(f"   nuclei at least 2 nm apart {apart[0]:.4f}, {apart[1]:.4f}")

# A nucleus born on deposit stays inside its host disc and adds no object.
birth = rng.random(number) * 20
late = {}
for c in (5, 10, 15, 20, 30, 40):
    born = birth < c
    late[c] = find_objects(nuclei[born], growth * (c - birth[born]),
                           box)[0] / number
assert late[5] < late[10] < late[20] and late[40] < late[30] < late[20]
print("   nucleation spread over cycles 0 to 20, by cycle: "
      + ", ".join(f"{c}: {value:.3f}" for c, value in late.items()))

field = 200.0
counts = []
for _ in range(200):
    amount = rng.poisson(density * field**2)
    counts.append(find_objects(rng.random((amount, 2)) * field, r, field)[0])
print(f"   200 nm x 200 nm field, 40 cycles: {np.mean(counts):.1f} objects, "
      f"standard deviation {np.std(counts):.1f}")

# Rigid objects that jump and stick; every object has the same diffusivity.
# Each object jumps once per cycle and contact is tested only between jumps,
# so encounters during a jump are missed and the losses caused by migration
# are underestimated. The hold starts from the immobile pattern, not from the
# pattern that migrated during growth.
diffusivity = 0.01        # nm^2/s
small = 10000
small_box = np.sqrt(small / density)
initial = rng.random((small, 2)) * small_box
jump = np.sqrt(2 * diffusivity * cycle_time)


def migrate(points, radii):
    """Objects per nucleus at each cycle, and positions after the last."""
    history = []
    for radius in radii:
        count, labels, _ = find_objects(points, radius, small_box)
        history.append(count / small)
        moves = rng.normal(0.0, jump, (count, 2))
        points = wrap(points + moves[labels], small_box)
    return history, points


moving, _ = migrate(initial, growth * np.arange(1, 41))
still = [find_objects(initial, growth * c, small_box)[0] / small
         for c in (20, 40)]
hold, _ = migrate(initial, np.full(21, growth * 20))
assert moving[19] < still[0] and moving[39] < still[1]
assert hold[-1] < hold[0] - 0.02
print(f"Migration trial: diffusivity {diffusivity * 1e-14:.1e} cm^2/s, "
      f"{small} nuclei")
print(f"   growth, immobile, 20 and 40 cycles {still[0]:.4f}, {still[1]:.4f}")
print(f"   growth, migrating, 20 and 40 cycles {moving[19]:.4f}, "
      f"{moving[39]:.4f}")
print(f"   hold without deposition at r = {growth * 20:.1f} nm for "
      f"{20 * cycle_time:.0f} s: {hold[0]:.4f} -> {hold[-1]:.4f}")
print("every check passed")
```

It prints:

```
nucleus density: 0.010 nm^-2 = 1.0e+12 cm^-2
radius growth: 0.10 nm/cycle; cycle time: 10 s
simulated nuclei: 40000; field side: 2000 nm
Fractions below are per nucleus; area ratio = mean object / one disc
cycles 10: r 1.0 nm, eta 0.0314, coverage formula 0.0309, counted 0.0311
   objects 0.9388, holes 0.0001, difference 0.9388, formula 0.9386
   upper bound 0.9410, area ratio 1.05, object density 9.39e+11 cm^-2
cycles 20: r 2.0 nm, eta 0.1257, coverage formula 0.1181, counted 0.1171
   objects 0.7718, holes 0.0009, difference 0.7709, formula 0.7711
   upper bound 0.8025, area ratio 1.22, object density 7.72e+11 cm^-2
cycles 30: r 3.0 nm, eta 0.2827, coverage formula 0.2463, counted 0.2437
   objects 0.5451, holes 0.0044, difference 0.5407, formula 0.5406
   upper bound 0.6614, area ratio 1.60, object density 5.45e+11 cm^-2
cycles 40: r 4.0 nm, eta 0.5027, coverage formula 0.3951, counted 0.3947
   objects 0.3127, holes 0.0154, difference 0.2973, formula 0.3009
   upper bound 0.5670, area ratio 2.51, object density 3.13e+11 cm^-2
cycles 50: r 5.0 nm, eta 0.7854, coverage formula 0.5441, counted 0.5436
   objects 0.1332, holes 0.0318, difference 0.1014, formula 0.0978
   upper bound 0.5216, area ratio 5.20, object density 1.33e+11 cm^-2
Sweep at 40 cycles, events per nucleus (counted, formula):
   uncovered lowest points 0.6065, 0.6049
   all circle crossings 2.0139, 2.0106
   uncovered crossings 1.2242, 1.2163
   gap closures 0.3092, 0.3041
Ripening without deposition, radii 2.0 nm with spread 0.4 nm:
   islands left 0.3125, volume ratio 1.0003
   summed footprint per area 0.1310 -> 0.0834
two equal hemispheres merged and rounded: footprint ratio 0.7937
Neglected effects, objects per nucleus at 20 and 40 cycles:
   reference 0.7718, 0.3127
   gaps below 1 nm unresolved 0.6634, 0.2151
   nuclei at least 2 nm apart 0.8158, 0.3144
   nucleation spread over cycles 0 to 20, by cycle: 5: 0.250, 10: 0.496, 15: 0.730, 20: 0.929, 30: 0.763, 40: 0.538
   200 nm x 200 nm field, 40 cycles: 125.4 objects, standard deviation 8.5
Migration trial: diffusivity 1.0e-16 cm^2/s, 10000 nuclei
   growth, immobile, 20 and 40 cycles 0.7729, 0.3131
   growth, migrating, 20 and 40 cycles 0.7269, 0.3004
   hold without deposition at r = 2.0 nm for 200 s: 0.7729 -> 0.5844
every check passed
```
